# Spin-orbit splitting of the vanadium 3d orbital doublet in silicon carbide: test program

```python
"""Spin-orbit splitting of the lower orbital doublet of one d electron in C3v.

Result under test:
  delta = E(Gamma4) - E(Gamma5,6)
        = lam*p + lam^2*[1/D - (cos(phi)+sin(phi)/sqrt(2))^2/G] + O(lam^3)
  p = sin(phi)^2 - sqrt(2)*sin(2 phi) = 3*w2 - 1
Symbols: lam spin-orbit constant in lam*L.S; cubic e orbitals at energy 0;
  E_t, E_a energies of the doublet and singlet from cubic t2;
  W trigonal coupling of the two doublets; tan(2 phi) = 2W/E_t;
  D gap between the mixed doublets; G gap from ground doublet to singlet;
  w2 weight of |m|=2 in the ground doublet. Energies are in meV.
"""
import numpy as np
from scipy.constants import e as charge, h as planck
from scipy.optimize import brentq

m_values = np.array([2, 1, 0, -1, -2])
Lz = np.diag(m_values).astype(float)
Lp = np.zeros((5, 5))
for col in range(1, 5):
    m = m_values[col]
    Lp[col - 1, col] = np.sqrt(6 - m * (m + 1))
Sz = np.diag([0.5, -0.5])
Sp = np.array([[0.0, 1.0], [0.0, 0.0]])
LS = np.kron(Lz, Sz) + 0.5 * (np.kron(Lp, Sp.T) + np.kron(Lp.T, Sp))
two_jz = np.array([2 * m + s for m in m_values for s in (1, -1)])

r2, r3 = np.sqrt(2), np.sqrt(3)
e_plus = np.array([1, 0, 0, r2, 0]) / r3
t_plus = np.array([r2, 0, 0, -1, 0]) / r3
e_minus = np.array([0, -r2, 0, 0, 1]) / r3
t_minus = np.array([0, 1, 0, 0, r2]) / r3
a_state = np.array([0.0, 0, 1, 0, 0])


def crystal_field(E_t, E_a, W):
    V = E_a * np.outer(a_state, a_state)
    for ev, tv in ((e_plus, t_plus), (e_minus, t_minus)):
        V = V + E_t * np.outer(tv, tv)
        V = V + W * (np.outer(ev, tv) + np.outer(tv, ev))
    return V


def hamiltonian(E_t, E_a, W, lam):
    return np.kron(crystal_field(E_t, E_a, W), np.eye(2)) + lam * LS


def labelled_levels(E_t, E_a, W, lam):
    """Levels from the ten-state Hamiltonian, sorted by threefold symmetry."""
    H = hamiltonian(E_t, E_a, W, lam)
    i56 = np.where(two_jz % 6 == 3)[0]
    i4 = np.where(two_jz % 6 == 1)[0]
    g56 = np.linalg.eigvalsh(H[np.ix_(i56, i56)])
    assert np.allclose(g56[::2], g56[1::2], atol=1e-9)
    return np.linalg.eigvalsh(H[np.ix_(i4, i4)]), g56[::2]


def splitting(E_t, E_a, W, lam):
    g4, g56 = labelled_levels(E_t, E_a, W, lam)
    return g4[0] - g56[0]


def derived_terms(E_t, E_a, W):
    phi = 0.5 * np.arctan2(2 * W, E_t)
    D = np.hypot(E_t, 2 * W)
    G = E_a - (E_t - D) / 2
    p = np.sin(phi)**2 - r2 * np.sin(2 * phi)
    q = 1 / D - (np.cos(phi) + np.sin(phi) / r2)**2 / G
    return phi, D, G, p, q


# Ligand fields by quadrature on the sphere: repulsive smooth bumps.
def ligand_matrix(axial_strength, basal_cos):
    x, wx = np.polynomial.legendre.leggauss(40)
    az = 2 * np.pi * np.arange(40) / 40
    c, f = np.meshgrid(x, az, indexing="ij")
    weight = np.repeat(wx[:, None], 40, axis=1) * 2 * np.pi / 40
    s = np.sqrt(1 - c**2)
    n15 = np.sqrt(15 / (8 * np.pi))
    Y = np.array([n15 / 2 * s**2 * np.exp(2j * f),
                  -n15 * s * c * np.exp(1j * f),
                  np.sqrt(5 / (16 * np.pi)) * (3 * c**2 - 1) + 0j,
                  n15 * s * c * np.exp(-1j * f),
                  n15 / 2 * s**2 * np.exp(-2j * f)])
    potential = axial_strength * np.exp(2 * c)
    basal_sin = np.sqrt(1 - basal_cos**2)
    for k in range(3):
        cosine = c * basal_cos + s * basal_sin * np.cos(f - 2*np.pi*k/3)
        potential = potential + np.exp(2 * cosine)
    return np.einsum("iab,ab,jab->ij", Y.conj(), weight * potential, Y)


def field_parameters(V):
    zero = (e_plus @ V @ e_plus).real
    return (zero, (t_plus @ V @ t_plus).real - zero,
            (a_state @ V @ a_state).real - zero, (e_plus @ V @ t_plus).real)


V_cubic = ligand_matrix(1.0, -1 / 3)
zero, Et_c, Ea_c, W_c = field_parameters(V_cubic)
assert Et_c > 0 and abs(Et_c - Ea_c) < 1e-10 and abs(W_c) < 1e-10
assert np.allclose(V_cubic, zero*np.eye(5) + crystal_field(Et_c, Ea_c, W_c),
                   atol=1e-10)
V_trig = ligand_matrix(1.2, -0.30)
zero, Et_l, Ea_l, W_l = field_parameters(V_trig)
assert abs(W_l) > 1e-3 and abs(Et_l - Ea_l) > 1e-3
assert np.allclose(V_trig, zero*np.eye(5) + crystal_field(Et_l, Ea_l, W_l),
                   atol=1e-10)

# Derived symmetry blocks against the full ten-state spectrum.
for E_t, E_a, W, lam in ((1000, 1100, 20, 30), (700, 950, -180, 140),
                         (900, 650, 110, 75)):
    mean = (E_t - lam / 2) / 2
    root = np.sqrt(mean**2 + (W - lam / r2)**2 + lam**2)
    block56 = np.array([mean - root, mean + root])
    block4 = np.linalg.eigvalsh(np.array([
        [0, W + lam / r2, -lam],
        [W + lam / r2, E_t + lam / 2, lam / r2],
        [-lam, lam / r2, E_a]]))
    g4, g56 = labelled_levels(E_t, E_a, W, lam)
    assert np.allclose(g4, block4, atol=1e-8)
    assert np.allclose(g56, block56, atol=1e-8)
    full = np.linalg.eigvalsh(hamiltonian(E_t, E_a, W, lam))
    joined = np.sort(np.repeat(np.concatenate([block4, block56]), 2))
    assert np.allclose(full, joined, atol=1e-8)

# No splitting in a cubic field, even for strong spin-orbit coupling.
cubic_splitting = splitting(1000, 1000, 0, 300)
assert abs(cubic_splitting) < 1e-9

# Linear and quadratic coefficients from the numerical spectrum.
step = 0.5
for E_t, E_a, W in ((1000, 1100, 20), (1000, 1100, -20),
                    (1000, 1300, 150), (1000, 1100, 0)):
    phi, D, G, p, q = derived_terms(E_t, E_a, W)
    up, down = splitting(E_t, E_a, W, step), splitting(E_t, E_a, W, -step)
    assert abs((up - down) / (2 * step) - p) < 1e-5
    assert abs((up + down) / (2 * step**2) - q) < 1e-7
    plus = [0, 3]
    vecs = np.linalg.eigh(crystal_field(E_t, E_a, W)[np.ix_(plus, plus)])[1]
    assert abs(3 * vecs[0, 0]**2 - 1 - p) < 1e-10
    slopes = []
    for sign in (1, -1):
        g4, g56 = labelled_levels(E_t, E_a, W, sign * step)
        slopes.append(g4[1] - g56[1])
    upper_slope = (slopes[0] - slopes[1]) / (2 * step)
    assert abs(upper_slope - (1 - p)) < 1e-4

# Worked example with round model parameters.
E_t, E_a, W, lam = 1000.0, 1100.0, 20.0, 30.0
phi, D, G, p, q = derived_terms(E_t, E_a, W)
vecs = np.linalg.eigh(crystal_field(E_t, E_a, W)[np.ix_([0, 3], [0, 3])])[1]
w2 = vecs[0, 0]**2
ratio = W / E_t
p_small = -2 * r2 * ratio + ratio**2
assert abs(p_small - p) < 6 * abs(ratio)**3
g4, g56 = labelled_levels(E_t, E_a, W, lam)
exact = g4[0] - g56[0]
series = lam * p + lam**2 * q
assert abs(exact - series) < lam**3 / E_t**2
to_GHz = 1e-3 * charge / planck / 1e9
exact_zero = splitting(E_t, E_a, 0, lam)
series_zero = lam**2 * (1 / E_t - 1 / E_a)
assert abs(exact_zero - series_zero) < lam**3 / E_t**2
exact_neg = splitting(E_t, E_a, -W, lam)
_, _, _, p_neg, q_neg = derived_terms(E_t, E_a, -W)
series_neg = lam * p_neg + lam**2 * q_neg
assert abs(exact_neg - series_neg) < lam**3 / E_t**2
W_null = brentq(lambda w: splitting(E_t, E_a, w, lam), -5, 5)
W_null_estimate = lam * (1 - E_t / E_a) / (2 * r2)
assert abs(W_null - W_null_estimate) < 0.1

print(f"E_t = {E_t:.0f} meV")
print(f"E_a = {E_a:.0f} meV")
print(f"W = {W:.0f} meV")
print(f"lambda = {lam:.0f} meV")
print(f"mixing angle phi = {phi:.6f} rad")
print(f"gap between mixed doublets D = {D:.4f} meV")
print(f"gap to singlet G = {G:.4f} meV")
print(f"weight of |m|=2, w2 = {w2:.6f} (dimensionless)")
print(f"p = {p:.6f} (dimensionless)")
print(f"p from small-W expansion = {p_small:.6f} (dimensionless)")
print(f"upper-doublet linear coefficient 1-p = {1-p:.6f} (dimensionless)")
print(f"linear contribution lambda*p = {lam*p:.4f} meV")
print(f"quadratic contribution = {lam**2*q:.4f} meV")
print(f"series splitting, both terms = {series:.4f} meV")
print(f"lowest Gamma4 level = {g4[0]:.4f} meV")
print(f"lowest Gamma5,6 level = {g56[0]:.4f} meV")
print(f"full-model signed splitting = {exact:.4f} meV")
print(f"full-model splitting magnitude = {abs(exact)*to_GHz:.1f} GHz")
print("lower Kramers pair:", "Gamma4" if exact < 0 else "Gamma5,6")
print(f"W = 0: full-model signed splitting = {exact_zero:.4f} meV")
print(f"W = 0: quadratic formula = {series_zero:.4f} meV")
print(f"W = {-W:.0f} meV: full-model signed splitting = {exact_neg:.4f} meV")
print(f"W = {-W:.0f} meV: series splitting = {series_neg:.4f} meV")
print(f"W = {-W:.0f} meV: magnitude = {abs(exact_neg)*to_GHz:.1f} GHz")
print(f"W at zero splitting, full model = {W_null:.4f} meV")
print(f"W at zero splitting, estimate = {W_null_estimate:.4f} meV")
print(f"cubic test, lambda = 300 meV: |splitting| = "
      f"{abs(cubic_splitting):.6f} meV")
print("verified")
```

It prints:

```
E_t = 1000 meV
E_a = 1100 meV
W = 20 meV
lambda = 30 meV
mixing angle phi = 0.019989 rad
gap between mixed doublets D = 1000.7997 meV
gap to singlet G = 1100.3998 meV
weight of |m|=2, w2 = 0.314625 (dimensionless)
p = -0.056124 (dimensionless)
p from small-W expansion = -0.056169 (dimensionless)
upper-doublet linear coefficient 1-p = 1.056124 (dimensionless)
linear contribution lambda*p = -1.6837 meV
quadratic contribution = 0.0584 meV
series splitting, both terms = -1.6253 meV
lowest Gamma4 level = -2.5333 meV
lowest Gamma5,6 level = -0.9144 meV
full-model signed splitting = -1.6190 meV
full-model splitting magnitude = 391.5 GHz
lower Kramers pair: Gamma4
W = 0: full-model signed splitting = 0.0840 meV
W = 0: quadratic formula = 0.0818 meV
W = -20 meV: full-model signed splitting = 1.8103 meV
W = -20 meV: series splitting = 1.8124 meV
W = -20 meV: magnitude = 437.7 GHz
W at zero splitting, full model = 0.9793 meV
W at zero splitting, estimate = 0.9642 meV
cubic test, lambda = 300 meV: |splitting| = 0.000000 meV
verified
```
